# The Hanle Effect in Luminescence and the Electron Spin Lifetime: a numerical check

```python
"""Hanle effect: circular polarisation P of luminescence in a transverse field B.
Result under test:
    P(B) = P0*(T/tau) / (1 + (B/B_half)^2),   1/T = 1/tau + 1/tau_s,
    B_half = hbar/(|g| mu_B T)   (half-width at half-maximum).
tau: recombination time, tau_s: spin-relaxation time, T: combined time,
g: electron g-factor, P0: polarisation without spin loss, s = <sigma>/2: mean spin.
The reference side is a spin-1/2 master equation plus dipole matrices built from
the J=3/2 valence states. SI units inside; practical units in the printout.
"""
import numpy as np
from scipy.constants import hbar, k as k_B, e as q_e, m_e, physical_constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, curve_fit

mu_B = physical_constants["Bohr magneton"][0]
one = np.eye(2, dtype=complex)
sigma = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]


def spin(rho):
    return np.array([np.trace(rho @ m).real / 2 for m in sigma])


# ---- Dipole matrices from the spin-orbit eigenstates of a p-like valence band
levi = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, c], levi[a, c, b] = 1, -1
spin_orbit = sum(np.kron(-1j * levi[i], sigma[i] / 2) for i in range(3))
energies, states = np.linalg.eigh(spin_orbit)
upper = states[:, energies > 0]               # the four J=3/2 states
assert upper.shape[1] == 4
project_upper = upper @ upper.conj().T


def dipole_matrix(polarisation, projector=project_upper):
    amplitude = np.kron(np.reshape(polarisation, (1, 3)), one)
    return amplitude @ projector @ amplitude.conj().T


e_plus = np.array([1, 1j, 0]) / np.sqrt(2)
e_minus = e_plus.conj()
R_plus, R_minus = dipole_matrix(e_plus), dipole_matrix(e_minus)
rho_0 = R_plus / np.trace(R_plus)             # electrons made by sigma+ light
s_0 = spin(rho_0)[2]


def light_polarisation(rho):
    i_plus = np.trace(rho @ R_plus).real
    i_minus = np.trace(rho @ R_minus).real
    return (i_plus - i_minus) / (i_plus + i_minus)


weight_ratio = (rho_0[1, 1] / rho_0[0, 0]).real
P0 = light_polarisation(rho_0)
assert abs(weight_ratio - 3) < 1e-12
assert abs(s_0 + 0.25) < 1e-12 and abs(P0 - 0.25) < 1e-12
# a spin with transverse parts: only its z part may appear in the light
s_test = np.array([0.21, -0.17, 0.11])
rho_test = one / 2 + sum(s_test[i] * sigma[i] for i in range(3))
assert abs(light_polarisation(rho_test) + s_test[2]) < 1e-12
# exciting the split-off band as well removes the orientation
R_all = dipole_matrix(e_plus, np.eye(6))
assert abs(spin(R_all / np.trace(R_all))[2]) < 1e-12


# ---- Master equation: generation, recombination, precession, random spin flips
def zeeman(field, g):
    return g * mu_B / 2 * sum(field[i] * sigma[i] for i in range(3))


def steady_state(field, g, tau, flip_rates):
    H = zeeman(field, g)
    L = -1j / hbar * (np.kron(H, one) - np.kron(one, H.T))
    for rate, m in zip(flip_rates, sigma):
        L = L + rate * (np.kron(m, m.T) - np.eye(4))
    L = L - np.eye(4) / tau
    return np.linalg.solve(L * tau, -rho_0.reshape(4)).reshape(2, 2)


def isotropic(tau_s):
    return [1 / (4 * tau_s)] * 3


def P_master(B, g, tau, flips, tilt=0.0):
    field = B * np.array([np.cos(tilt), 0, np.sin(tilt)])
    return light_polarisation(steady_state(field, g, tau, flips))


def half_field(g, tau, flips, tilt=0.0):
    peak = P_master(0, g, tau, flips, tilt)
    return brentq(lambda B: P_master(B, g, tau, flips, tilt) / peak - 0.5,
                  1e-5, 2.0, xtol=1e-13)


# ---- Example: rough values for a p-type GaAs film near 77 K
g, tau, tau_s, temperature = -0.40, 1.2e-9, 0.8e-9, 77.0
flips = isotropic(tau_s)
T = 1 / (1 / tau + 1 / tau_s)
B_half = hbar / (abs(g) * mu_B * T)
P_zero = P0 * T / tau


def P_formula(B):
    return P_zero / (1 + (B / B_half) ** 2)


scan = np.linspace(-0.25, 0.25, 41)
curve = np.array([P_master(B, g, tau, flips) for B in scan])
curve_error = np.max(np.abs(curve - P_formula(scan)))
assert curve_error < 1e-11
B_half_master = half_field(g, tau, flips)
assert abs(B_half_master / B_half - 1) < 1e-8

# transverse spin component in the steady state: s_y = -Omega*T*s_z
s_steady = spin(steady_state([0.03, 0, 0], g, tau, flips))
assert abs(s_steady[1] + g * mu_B * 0.03 / hbar * T * s_steady[2]) < 1e-11


# emission-time average of a freely precessing, relaxing spin
def emitted_spin(B):
    H = zeeman([B, 0, 0], g)

    def integrand(x):                         # x = time / T
        U = expm(-1j * H * x * T / hbar)
        return spin(U @ rho_0 @ U.conj().T)[2] * np.exp(-x) * T / tau
    return quad(integrand, 0, 28, limit=200, epsabs=1e-10)[0]


for B in (0.02, 0.06, 0.11):
    assert abs(-emitted_spin(B) - P_formula(B)) < 1e-8

# equal T with tau and tau_s exchanged: same shape, different height
swapped = np.array([P_master(B, g, tau_s, isotropic(tau)) for B in scan])
P_zero_swapped = P_master(0, g, tau_s, isotropic(tau))
assert np.max(np.abs(swapped / P_zero_swapped - curve / curve[20])) < 1e-11
assert abs(P_zero_swapped - P_zero) > 0.01

# anisotropic relaxation with principal axes along x, y, z:
# geometric mean of the two total decay rates
flip_x, flip_y, flip_z = 0.1e9, 0.5e9, 0.2e9
decay_z = 1 / tau + 2 * (flip_x + flip_y)
decay_y = 1 / tau + 2 * (flip_x + flip_z)
B_aniso = half_field(g, tau, [flip_x, flip_y, flip_z])
T_aniso = hbar / (abs(g) * mu_B * B_aniso)
assert abs(T_aniso * np.sqrt(decay_y * decay_z) - 1) < 1e-8

# tilted field: pedestal, shifted half-height, constant spin along the field
tilt = np.radians(5)
for B in (0.03, 0.2):
    expected = np.sin(tilt)**2 + np.cos(tilt)**2 / (1 + (B / B_half)**2)
    assert abs(P_master(B, g, tau, flips, tilt) / P_zero - expected) < 1e-10
tilt_factor = half_field(g, tau, flips, tilt) / B_half
assert abs(tilt_factor - 1 / np.sqrt(np.cos(2 * tilt))) < 1e-8
small_tilt = np.radians(1)
axis = np.array([np.cos(small_tilt), 0, np.sin(small_tilt)])
s_along = [spin(steady_state(B * axis, g, tau, flips)) @ axis for B in (0.01, 0.2)]
assert np.allclose(s_along, s_0 * T / tau * np.sin(small_tilt), atol=1e-11)

# ---- Nuclear spins 3/2 driven by flip-flops with electrons of spin s_along
I_nuc = 1.5
m_nuc = np.arange(-I_nuc, I_nuc + 1)
W = np.zeros((4, 4))
for j in range(3):
    strength = I_nuc * (I_nuc + 1) - m_nuc[j] * (m_nuc[j] + 1)
    up, down = strength * (0.5 + s_along[0]), strength * (0.5 - s_along[0])
    W[j + 1, j] += up
    W[j, j] -= up
    W[j, j + 1] += down
    W[j + 1, j + 1] -= down
populations = np.linalg.lstsq(np.vstack([W, np.ones(4)]),
                              np.array([0, 0, 0, 0, 1.0]), rcond=None)[0]
I_mean = populations @ m_nuc
assert abs(I_mean / (4 / 3 * I_nuc * (I_nuc + 1) * s_along[0]) - 1) < 1e-3
full_nuclear_field = 5.0                      # tesla, rough, all nuclei aligned
B_nuclear = full_nuclear_field * abs(I_mean) / I_nuc

# ---- Photon recycling: spin handed on by emission and reabsorption
# six axis directions integrate the quadratic angular dependence exactly
recycled = np.zeros((2, 2), complex)
for a, b in [(0, 1), (1, 2), (2, 0)]:
    for sign_v in (1, -1):                    # the two senses of propagation
        for sign_h in (1, -1):                # the two helicities
            pol = np.zeros(3, complex)
            pol[a], pol[b] = 1 / np.sqrt(2), 1j * sign_v * sign_h / np.sqrt(2)
            R = dipole_matrix(pol)
            recycled += np.trace(rho_test @ R) * R
returned = spin(recycled / np.trace(recycled)) / s_test
assert np.allclose(returned, 1 / 12, atol=1e-12)
T_recycled = 1 / ((1 - returned[2]) / tau + 1 / tau_s)    # all reabsorbed, evenly in angle

# ---- Simulated measurement and inversion
rng = np.random.default_rng(7)
noise = 0.001
data = curve + rng.normal(0, noise, scan.size)
fit, cov = curve_fit(lambda B, p, w: p / (1 + (B / w)**2), scan, data,
                     p0=[0.08, 0.04], sigma=np.full(scan.size, noise),
                     absolute_sigma=True)


def invert(p, w):
    time = hbar / (abs(g) * mu_B * w)
    return np.array([time, time * P0 / p, time / (1 - p / P0)])


times = invert(*fit)
draws = rng.multivariate_normal(fit, cov, 20000)
errors = np.std(invert(draws[:, 0], draws[:, 1]), axis=1)
assert np.all(np.abs(times - [T, tau, tau_s]) < 4 * errors)
g_uncertainty = 0.02
T_total_error = times[0] * np.hypot(errors[0] / times[0], g_uncertainty / abs(g))

# ---- Sizes of the other neglected effects
thermal = k_B * temperature
g_slope = 6.0                                 # per eV, rough
g_shift = g_slope * 1.5 * thermal / q_e
mobility = 0.4                                # m^2/(V s), rough
B_edge = scan[-1]
n_e, p_h, tau_hole = 1e15, 1e18, 1e-12        # cm^-3, cm^-3, s
N_c = 2 * (0.067 * m_e * thermal / (2 * np.pi * hbar**2))**1.5 * 1e-6
thickness = 0.5e-6
diffusion = mobility * thermal / q_e
mixing_time = thickness**2 / (np.pi**2 * diffusion)
s_thermal = 0.5 * np.tanh(abs(g) * mu_B * B_edge / (2 * thermal))
f_mod = 50e3

print(f"spin weights down:up after sigma+ light = {weight_ratio:.3f}")
print(f"initial mean spin s0 = {s_0:.3f}; P0 = {P0:.3f}")
print(f"inputs: g = {g:.2f}, temperature = {temperature:.0f} K")
print(f"inputs: tau = {tau*1e9:.2f} ns, tau_s = {tau_s*1e9:.2f} ns")
print(f"combined time T = {T*1e9:.3f} ns")
print(f"half-width B_half, formula = {B_half*1e3:.2f} mT")
print(f"half-width B_half, master equation = {B_half_master*1e3:.2f} mT")
print(f"full width at half-maximum = {2*B_half*1e3:.1f} mT")
print(f"product |g|*B_half*T = {abs(g)*B_half*1e3*T*1e9:.3f} mT ns")
for B in (0, 0.03, B_half, 0.12, 0.24):
    print(f"P at {B*1e3:.1f} mT = {P_master(B, g, tau, flips):.4f}")
print(f"largest curve difference, master - formula = {curve_error:.1e}")
print(f"P(0) with tau and tau_s exchanged = {P_zero_swapped:.4f}")
print(f"anisotropic test: decay rates y, z = {decay_y/1e9:.3f}, {decay_z/1e9:.3f} 1/ns")
print(f"anisotropic test: time from half-width = {T_aniso*1e9:.3f} ns")
print(f"half-height field factor at 5 deg tilt = {tilt_factor:.4f}")
print(f"simulated scan: {scan.size} points to +-{B_edge*1e3:.0f} mT, noise {noise:.3f}")
print(f"fit: P(0) = {fit[0]:.4f} +- {cov[0,0]**0.5:.4f}")
print(f"fit: B_half = {fit[1]*1e3:.2f} +- {cov[1,1]**0.5*1e3:.2f} mT")
for name, value, err in zip(("T", "tau", "tau_s"), times, errors):
    print(f"recovered {name} = {value*1e9:.3f} +- {err*1e9:.3f} ns (g held fixed)")
print(f"assumed uncertainty of g = {g_uncertainty:.2f}")
print(f"total uncertainty of T with it = {T_total_error*1e9:.3f} ns")
print("Neglected effects:")
print(f"rough g slope = {g_slope:.0f} per eV; mean thermal g shift = {g_shift:.3f}")
print(f"thermal g shift relative to |g| = {100*g_shift/abs(g):.0f} %")
print(f"spin along field at 1 deg tilt = {s_along[0]:.5f}")
print(f"rough field of fully aligned nuclei = {full_nuclear_field:.0f} T")
print(f"rough nuclear field at 1 deg tilt = {B_nuclear*1e3:.0f} mT")
print(f"rough nuclear field / B_half = {B_nuclear/B_half:.2f}")
print(f"helicity modulation {f_mod/1e3:.0f} kHz: omega*T = {2*np.pi*f_mod*T:.1e}")
print(f"spin fraction returned by recycling = {returned[2]:.4f}")
print(f"largest change of T by recycling = {100*(T_recycled/T-1):.1f} %")
print(f"rough electron mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"(mobility*B)^2 at B_half = {(mobility*B_half)**2:.1e}")
print(f"(mobility*B)^2 at scan edge = {(mobility*B_edge)**2:.1e}")
print(f"thermal electron spin at scan edge = {s_thermal:.1e}")
print(f"electron density = {n_e:.0e} cm-3, hole density = {p_h:.0e} cm-3")
print(f"injection ratio n/p = {n_e/p_h:.0e}")
print(f"conduction-band density Nc = {N_c:.2e} cm-3; n/Nc = {n_e/N_c:.3f}")
print(f"rough hole spin time = {tau_hole*1e12:.0f} ps")
print(f"rough hole fraction oriented by the light = {n_e/tau*tau_hole/p_h:.1e}")
print(f"film thickness = {thickness*1e6:.1f} um; D = {diffusion*1e4:.1f} cm2/s")
print(f"diffusive mixing time = {mixing_time*1e12:.1f} ps; over T = {mixing_time/T:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
spin weights down:up after sigma+ light = 3.000
initial mean spin s0 = -0.250; P0 = 0.250
inputs: g = -0.40, temperature = 77 K
inputs: tau = 1.20 ns, tau_s = 0.80 ns
combined time T = 0.480 ns
half-width B_half, formula = 59.23 mT
half-width B_half, master equation = 59.23 mT
full width at half-maximum = 118.5 mT
product |g|*B_half*T = 11.371 mT ns
P at 0.0 mT = 0.1000
P at 30.0 mT = 0.0796
P at 59.2 mT = 0.0500
P at 120.0 mT = 0.0196
P at 240.0 mT = 0.0057
largest curve difference, master - formula = 1.4e-16
P(0) with tau and tau_s exchanged = 0.1500
anisotropic test: decay rates y, z = 1.433, 2.033 1/ns
anisotropic test: time from half-width = 0.586 ns
half-height field factor at 5 deg tilt = 1.0077
simulated scan: 41 points to +-250 mT, noise 0.001
fit: P(0) = 0.0988 +- 0.0005
fit: B_half = 59.27 +- 0.45 mT
recovered T = 0.480 +- 0.004 ns (g held fixed)
recovered tau = 1.213 +- 0.006 ns (g held fixed)
recovered tau_s = 0.793 +- 0.008 ns (g held fixed)
assumed uncertainty of g = 0.02
total uncertainty of T with it = 0.024 ns
Neglected effects:
rough g slope = 6 per eV; mean thermal g shift = 0.060
thermal g shift relative to |g| = 15 %
spin along field at 1 deg tilt = -0.00175
rough field of fully aligned nuclei = 5 T
rough nuclear field at 1 deg tilt = 29 mT
rough nuclear field / B_half = 0.49
helicity modulation 50 kHz: omega*T = 1.5e-04
spin fraction returned by recycling = 0.0833
largest change of T by recycling = 3.4 %
rough electron mobility = 4000 cm2/Vs
(mobility*B)^2 at B_half = 5.6e-04
(mobility*B)^2 at scan edge = 1.0e-02
thermal electron spin at scan edge = 2.2e-04
electron density = 1e+15 cm-3, hole density = 1e+18 cm-3
injection ratio n/p = 1e-03
conduction-band density Nc = 5.66e+16 cm-3; n/Nc = 0.018
rough hole spin time = 1 ps
rough hole fraction oriented by the light = 8.3e-07
film thickness = 0.5 um; D = 26.5 cm2/s
diffusive mixing time = 9.5 ps; over T = 0.020
ALL CHECKS PASSED
```
